# Image energy in an anisotropic semiconductor bounded by a perfect metal: a program that tests the result

```python
"""
Result under test: a charge e at depth d in a semiconductor (z > 0) with a
symmetric positive definite relative permittivity tensor eps, bounded by a
perfect metal (z < 0), has the image energy
    W = -C/(4 d) * sqrt(eps_nn / det eps),   C = e^2/(4 pi eps0),
where eps_nn is the normal-normal component. The image constant is
    eps_im = sqrt(det eps / eps_nn).
Units inside the program: eV, nm, V/nm. Potentials are in units of e/(4 pi eps0).
Example: rough parameters in the regime of a metal contact on bulk 2H-MoS2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

C = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
HBAR2_OVER_M0 = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2
normal = np.array([0.0, 0.0, 1.0])


def image_constant(eps):
    return np.sqrt(np.linalg.det(eps) / eps[2, 2])


def bulk_potential(r, source, eps):
    s = np.asarray(r) - source
    form = np.einsum('...i,ij,...j->...', s, np.linalg.inv(eps), s)
    return 1 / np.sqrt(np.linalg.det(eps) * form)


def image_point(source, eps):
    return source - 2 * source[2] * eps @ normal / eps[2, 2]


def gradient(f, r, h=1e-4):
    return np.stack([(f(r + h * u) - f(r - h * u)) / (2 * h)
                     for u in np.eye(3)], axis=-1)


# ---- plane-wave road: decay exponents from the quadratic equation ----
angles = 2 * np.pi * np.arange(64) / 64
lag_u, lag_w = np.polynomial.laguerre.laggauss(60)


def decay_rates(eps):
    """Half the difference of the two exponents for unit in-plane k."""
    rates = []
    for angle in angles:
        k = np.array([np.cos(angle), np.sin(angle)])
        roots = np.roots([eps[2, 2], 2j * (k @ eps[:2, 2]),
                          -(k @ eps[:2, :2] @ k)])
        rates.append(abs(roots[0].real - roots[1].real) / 2)
    return np.array(rates)


def wave_image_energy(eps, d, screening=0.0, rates=None):
    """Image energy in eV; screening = Thomas-Fermi length of the metal."""
    g = (decay_rates(eps) if rates is None else rates)[:, None]
    k = lag_u[None, :] / (2 * g * d)
    semi = eps[2, 2] * g * k
    if screening == 0.0:
        reflection = -np.ones_like(k)
    else:
        metal = np.sqrt(k**2 + screening**-2)
        reflection = (semi - metal) / (semi + metal)
    radial = (reflection * lag_w).sum(axis=1) / (eps[2, 2] * g[:, 0]**2)
    return C / (4 * np.pi) * radial.mean() * 2 * np.pi / (2 * d)


# ---- tests of the electrostatics on random full tensors ----
rng = np.random.default_rng(7)
leg_x, leg_w = np.polynomial.legendre.leggauss(80)
phi = 2 * np.pi * np.arange(80) / 80
for trial in range(4):
    m = rng.normal(size=(3, 3))
    eps = m @ m.T + np.eye(3)
    d = 1.3
    source = np.array([0.2, -0.4, d])
    mirror = image_point(source, eps)

    # field equation away from the charge, by finite differences
    point, h = source + np.array([0.9, 0.7, 0.8]), 2e-3
    terms = []
    for i in range(3):
        for j in range(3):
            a, b = h * np.eye(3)[i], h * np.eye(3)[j]
            second = sum(p * q * bulk_potential(point + p * a + q * b,
                                                source, eps)
                         for p in (1, -1) for q in (1, -1)) / (4 * h * h)
            terms.append(eps[i, j] * second)
    assert abs(sum(terms)) < 1e-3 * sum(abs(t) for t in terms)

    # flux of D through a sphere around the charge
    ct, ph = np.meshgrid(leg_x, phi, indexing='ij')
    st = np.sqrt(1 - ct**2)
    unit = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1)
    grad = gradient(lambda r: bulk_potential(r, source, eps), source + unit)
    dn = -np.einsum('abi,ij,abj->ab', unit, eps, grad)
    flux = (leg_w[:, None] * dn).sum() * 2 * np.pi / len(phi)
    assert abs(flux / (4 * np.pi) - 1) < 1e-4

    # zero potential on the metal, and total induced charge -1
    def total(r):
        return bulk_potential(r, source, eps) - bulk_potential(r, mirror, eps)
    plane = np.column_stack([rng.normal(size=(50, 2)) * 3, np.zeros(50)])
    assert mirror[2] < 0 and np.max(np.abs(total(plane))) < 1e-12
    t = (leg_x + 1) / 2
    rad, jac = 2 * t / (1 - t), 2 / (1 - t)**2 * leg_w / 2
    rr, pp = np.meshgrid(rad, phi, indexing='ij')
    surf = np.stack([source[0] + rr * np.cos(pp), source[1] + rr * np.sin(pp),
                     np.zeros_like(rr)], axis=-1)
    sigma = -(gradient(total, surf) @ eps[2]) / (4 * np.pi)
    induced = (sigma * rr * jac[:, None]).sum() * 2 * np.pi / len(phi)
    assert abs(induced + 1) < 1e-3

    # energy as the work of the force; the force must be normal
    def force(depth):
        here = np.array([0.0, 0.0, depth])
        fixed = image_point(here, eps)
        return gradient(lambda r: bulk_potential(r, fixed, eps), here,
                        1e-4 * depth)
    f = force(d)
    assert np.max(np.abs(f[:2])) < 1e-6 * abs(f[2])
    work = C * quad(lambda x: force(x)[2], d, np.inf)[0]
    formula = -C / (4 * d) * np.sqrt(eps[2, 2] / np.linalg.det(eps))
    assert abs(work / formula - 1) < 1e-5
    # plane waves know nothing of the image point; more angles are not needed
    # unless the in-plane anisotropy is extreme
    assert abs(wave_image_energy(eps, d) / formula - 1) < 1e-4

    # Schur complement
    schur = eps[:2, :2] - np.outer(eps[:2, 2], eps[2, :2]) / eps[2, 2]
    assert abs(np.sqrt(np.linalg.det(schur)) / image_constant(eps) - 1) < 1e-10

# normal along a principal axis: the normal component drops out
w_low = wave_image_energy(np.diag([15.0, 15.0, 6.0]), 3.0)
w_high = wave_image_energy(np.diag([15.0, 15.0, 60.0]), 3.0)
assert abs(w_low / w_high - 1) < 1e-9

# ---- example: rough inputs ----
eps_layer, eps_c = 15.0, 6.0
donors_cm3, bending, temperature = 1e16, 0.5, 300.0
mass, tf_length, spacing, gap = 0.5, 0.05, 0.6, 1.2
lattice_share, depth = 0.03, 3.0
donors = donors_cm3 * 1e-21
kT = const.k * temperature / const.e
tilts = [0.0, 45.0, 90.0]


def inner_donor(k):
    near = quad(lambda t: (np.exp(-t) - np.exp(t - 2 * k))**2,
                0, min(k, 40.0))[0] / k
    return near + np.expm1(-2 * k)**2 / (2 * k)


donor_integral = (quad(lambda k: inner_donor(k) / k, 0, 1)[0]
                  + quad(lambda k: inner_donor(k) / k, 1, np.inf)[0])
assert abs(donor_integral - 2) < 1e-4


def lowest(f, low=0.3, high=12.0):
    res = minimize_scalar(f, bounds=(low, high), method='bounded',
                          options={'xatol': 1e-7})
    assert low + 0.01 < res.x < high - 0.01
    return res.x, res.fun


def tunnel_gain(curvature, m_eff):
    """Thermal current factor of a parabolic barrier top.

    The parabola leaves out reflection by the rest of the image barrier and
    at the metal, which can bring the true factor below one.
    """
    quantum = np.sqrt(HBAR2_OVER_M0 / m_eff * curvature)
    a = quantum / (2 * np.pi * kT)
    direct = quad(lambda x: np.exp(-x - np.logaddexp(0, -x / a)),
                  -40, 40, points=[0], limit=400)[0]
    closed = np.pi * a / np.sin(np.pi * a)
    assert a < 1 and abs(direct / closed - 1) < 1e-5
    return closed


rows = {}


def add(label, value):
    rows.setdefault(label, []).append(value)


for tilt in tilts:
    angle = np.radians(tilt)
    c_axis = np.array([np.sin(angle), 0.0, np.cos(angle)])
    eps = eps_layer * np.eye(3) + (eps_c - eps_layer) * np.outer(c_axis, c_axis)
    e_nn, e_im = eps[2, 2], image_constant(eps)
    rates = decay_rates(eps)
    strength = C / (4 * e_im)
    w_formula = -strength / depth
    assert abs(wave_image_energy(eps, depth) / w_formula - 1) < 1e-8
    mirror = image_point(np.array([0.0, 0.0, depth]), eps)

    # depletion field: find the width that carries the band bending
    slope = 4 * np.pi * C * donors / e_nn
    width = brentq(lambda w: quad(lambda x: slope * (w - x), 0, w)[0]
                   - bending, 1.0, 1e4)
    field = np.sqrt(2 * slope * bending)
    assert abs(slope * width / field - 1) < 1e-8

    x_m, lowering = np.sqrt(strength / field), np.sqrt(C * field / e_im)
    x_num, low_num = lowest(lambda x: field * x + strength / x)
    assert abs(x_num / x_m - 1) < 1e-4 and abs(low_num / lowering - 1) < 1e-8

    # finite screening length of the metal
    shift = e_nn * tf_length
    far = 20 * shift
    w_far = wave_image_energy(eps, far, tf_length, rates)
    assert abs(w_far * (far + shift) / -strength - 1) < 5e-4
    x_tf, low_tf = lowest(lambda x: field * x - wave_image_energy(
        eps, x, tf_length, rates), 1.2, 10.0)
    low_tf_total = low_tf + field * shift
    assert abs(low_tf_total / lowering - 1) < 0.03

    # other neglected effects
    low_sag = lowest(lambda x: field * x - field * x * x / (2 * width)
                     + strength / x)[1]
    field_tail = np.sqrt(2 * slope * quad(
        lambda v: -np.expm1(-v / kT), 0, bending)[0])
    low_tail = np.sqrt(C * field_tail / e_im)
    curvature = 2 * strength / x_m**3
    gain = tunnel_gain(curvature, mass)
    gain_half = tunnel_gain(curvature, mass / 2)
    donor_rms = np.sqrt(4 * np.pi * donors * C**2 * x_m / (e_im * e_nn))
    donor_wave = np.sqrt(donors * C**2 * x_m * donor_integral / e_nn**2
                         * 2 * np.pi * np.mean(rates**-2))
    assert abs(donor_wave / donor_rms - 1) < 1e-4
    low_fast = np.sqrt(C * field / (e_im * (1 - lattice_share)))

    add('eps_nn', e_nn)
    add('det eps', np.linalg.det(eps))
    add('eps_im', e_im)
    add('sideways image shift at 3 nm depth (nm)', mirror[0])
    add('image energy at 3 nm, perfect metal (meV)', 1e3 * w_formula)
    add('same, wrongly with eps_nn (meV)', -1e3 * C / (4 * e_nn * depth))
    add('depletion field (MV/cm)', 10 * field)
    add('depletion width (nm)', width)
    add('barrier maximum x_m (nm)', x_m)
    add('barrier lowering (meV)', 1e3 * lowering)
    add('same, wrongly with eps_nn in image (meV)',
        1e3 * np.sqrt(C * field / e_nn))
    add('image plane shift eps_nn*lambda (nm)', shift)
    add('x_m with screened metal (nm)', x_tf)
    add('lowering, screened metal, image only (meV)', 1e3 * low_tf)
    add('potential drop inside metal (meV)', 1e3 * field * shift)
    add('lowering, screened metal, total (meV)', 1e3 * low_tf_total)
    add('change: field falls with depth (meV)', 1e3 * (low_sag - lowering))
    add('change: thermal carrier tail (meV)', 1e3 * (low_tail - lowering))
    add('current factor, parabolic top only', gain)
    add('kT ln(factor), parabolic top only (meV)', 1e3 * kT * np.log(gain))
    add('same with half the mass (meV)', 1e3 * kT * np.log(gain_half))
    add('random donors, rms energy at x_m (meV)', 1e3 * donor_rms)
    add('change: lattice part absent (meV)', 1e3 * (low_fast - lowering))
    add('x_m / layer spacing', x_m / spacing)

states = 2 * (mass * kT / (2 * np.pi * HBAR2_OVER_M0))**1.5 * 1e21
print('Rough inputs, regime of metal on bulk 2H-MoS2')
print(f'permittivity in layers, along c: {eps_layer:.1f}, {eps_c:.1f}')
print(f'donor density: {donors_cm3:.1e} cm^-3')
print(f'band bending: {bending:.2f} V; rough gap: {gap:.1f} eV')
print(f'temperature: {temperature:.0f} K; kT: {1e3 * kT:.2f} meV')
print(f'effective mass: {mass:.2f} electron masses')
print(f'metal screening length lambda: {tf_length:.3f} nm')
print(f'layer spacing: {spacing:.2f} nm')
print(f'lattice share of permittivity: {100 * lattice_share:.1f} %')
print(f'C = e^2/(4 pi eps0): {C:.6f} eV nm')
print('Columns: basal face | 45 degree cut | edge face')
for label, values in rows.items():
    print(f'{label}: ' + ' | '.join(f'{v:.3f}' for v in values))
print(f'donor density / band states per valley: {donors_cm3 / states:.2e}')
print(f'band bending / gap: {bending / gap:.2f}')
print('no test failed')
```

Printed output:

```
Rough inputs, regime of metal on bulk 2H-MoS2
permittivity in layers, along c: 15.0, 6.0
donor density: 1.0e+16 cm^-3
band bending: 0.50 V; rough gap: 1.2 eV
temperature: 300 K; kT: 25.85 meV
effective mass: 0.50 electron masses
metal screening length lambda: 0.050 nm
layer spacing: 0.60 nm
lattice share of permittivity: 3.0 %
C = e^2/(4 pi eps0): 1.439965 eV nm
Columns: basal face | 45 degree cut | edge face
eps_nn: 6.000 | 10.500 | 15.000
det eps: 1350.000 | 1350.000 | 1350.000
eps_im: 15.000 | 11.339 | 9.487
sideways image shift at 3 nm depth (nm): 0.000 | 2.571 | 0.000
image energy at 3 nm, perfect metal (meV): -8.000 | -10.583 | -12.649
same, wrongly with eps_nn (meV): -20.000 | -11.428 | -8.000
depletion field (MV/cm): 0.055 | 0.042 | 0.035
depletion width (nm): 182.094 | 240.887 | 287.915
barrier maximum x_m (nm): 2.090 | 2.765 | 3.305
barrier lowering (meV): 22.961 | 22.961 | 22.961
same, wrongly with eps_nn in image (meV): 36.304 | 23.860 | 18.260
image plane shift eps_nn*lambda (nm): 0.300 | 0.525 | 0.750
x_m with screened metal (nm): 1.784 | 2.219 | 2.507
lowering, screened metal, image only (meV): 21.295 | 20.738 | 20.278
potential drop inside metal (meV): 1.648 | 2.179 | 2.605
lowering, screened metal, total (meV): 22.943 | 22.918 | 22.883
change: field falls with depth (meV): -0.066 | -0.066 | -0.066
change: thermal carrier tail (meV): -0.303 | -0.303 | -0.303
current factor, parabolic top only: 1.052 | 1.029 | 1.020
kT ln(factor), parabolic top only (meV): 1.304 | 0.742 | 0.518
same with half the mass (meV): 2.635 | 1.492 | 1.041
random donors, rms energy at x_m (meV): 2.460 | 2.460 | 2.460
change: lattice part absent (meV): 0.352 | 0.352 | 0.352
x_m / layer spacing: 3.484 | 4.609 | 5.509
donor density / band states per valley: 1.13e-03
band bending / gap: 0.42
no test failed
```
